# Gaussian, spherical and Landau bases for hydrogen in a strong magnetic field: a numerical check

```python
# Hydrogen ground state (m=0, fixed nucleus) in a field g = B/B0, atomic units:
#   H = -lap/2 - 1/r + g^2 rho^2/8,   binding energy Eb = g/2 - E.
# Claim: Eb = 0.831169 (g=1), 1.747797 (g=10) hartree. Three variational bases:
#   Gaussians exp(-al rho^2 - be z^2) on a lattice of ratio q;
#   spherical harmonics l <= L: error ~ exp(-3 (2 kappa^2/g)^(1/3) (L+2)^(2/3)), kappa^2 = 2 Eb;
#   N Landau channels: error ~ pi |psi(0)|^2 / K^3, K^2 = 2 g N.
import numpy as np, sympy as sp
from numpy.polynomial.legendre import leggauss, legvander, legder
from scipy.linalg import eigh
from scipy.special import erfcx, eval_laguerre, eval_legendre
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.constants import physical_constants as pc
pi = np.pi
EV = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0] * 1e10
B0 = pc['atomic unit of mag. flux density'][0]
M = 50  # polynomials per radial or z channel
LREF = 48  # highest l of the reference calculation

def lowest(H):
    v = eigh(H, subset_by_index=[0, 0])[1][:, 0]
    return v @ H @ v, v

def gauss_matrices(al, be, g):
    a, b = al[:, None] + al, be[:, None] + be
    x = (a - b) / a
    s = np.sqrt(np.abs(x))
    F = 1 + x / 3
    m = (x > 1e-8) & (s < 0.5); F[m] = np.arctanh(s[m]) / s[m]
    m = (x > 0) & (s >= 0.5); F[m] = (np.log1p(s[m]) - 0.5 * np.log(b[m] / a[m])) / s[m]
    m = x < -1e-8; F[m] = np.arctan(s[m]) / s[m]
    S = pi / a * np.sqrt(pi / b)
    T = S * (2 * np.outer(al, al) / a + np.outer(be, be) / b)
    return S, T, -2 * pi / a * F, g * g / 8 * S / a

def gauss_solve(al, be, g):
    mats = gauss_matrices(al, be, g)
    n = 1 / np.sqrt(np.diag(mats[0]))
    S, T, V, D = [n[:, None] * A * n for A in mats]
    lam, U = eigh(S)
    X = U[:, lam > 1e-10] / np.sqrt(lam[lam > 1e-10])
    c = X @ lowest(X.T @ (T + V + D) @ X)[1]
    c /= np.sqrt(c @ S @ c)
    t, v, d = c @ T @ c, c @ V @ c, c @ D @ c
    return t + v + d, 2 * t + v - 2 * d, (c @ n) ** 2, len(al), X.shape[1]

def powers(q, lo, hi):
    return q ** np.arange(np.ceil(np.log(lo) / np.log(q) - 1e-9), np.floor(np.log(hi) / np.log(q) + 1e-9) + 0.5)

def lattice(g, q, top=2.0 ** 20, shifted=True):
    be = powers(q, 1 / 64, 1024)
    al = np.append(0.0, powers(q, g / 64, 1024)) if shifted else be
    tight = powers(q, 1025, top)
    A, Bz = np.meshgrid(al, be)
    return np.append(A.ravel(), tight) + (g / 4 if shifted else 0), np.append(Bz.ravel(), tight)

def sin2_matrix(L):
    c = lambda l: (l + 1) / np.sqrt((2 * l + 1) * (2 * l + 3)) if l >= 0 else 0.0
    ls = range(0, L + 1, 2)
    off = [-c(l) * c(l + 1) for l in ls][:-1]
    return np.diag([1 - c(l - 1) ** 2 - c(l) ** 2 for l in ls]) + np.diag(off, 1) + np.diag(off, -1)

def spherical_H(g, L, R):
    t, w = leggauss(M + 4)
    r, w = R * (1 + t) / 2, w * R / 2
    C = np.eye(M + 2, M, -2) - np.eye(M + 2, M)
    f, df = legvander(t, M + 1) @ C, legvander(t, M) @ legder(C) * 2 / R
    r2, U = eigh(f.T @ ((w * r * r)[:, None] * f), f.T @ (w[:, None] * f))
    f, df = f @ U, df @ U
    slope0 = (legvander(np.array([-1.0]), M) @ legder(C) * 2 / R @ U)[0]
    h0 = 0.5 * df.T @ (w[:, None] * df) - f.T @ ((w / r)[:, None] * f)
    ls = np.arange(0, L + 1, 2)
    H = (np.kron(np.eye(len(ls)), h0) + np.kron(np.diag(ls * (ls + 1) / 2), f.T @ ((w / r ** 2)[:, None] * f))
         + g * g / 8 * np.kron(sin2_matrix(L), np.diag(r2)))
    return H, slope0

def landau_V(z, N, g):
    t, w = leggauss(200)
    umax = (np.sqrt(z * z + 400 / g) - z)[:, None]
    u, w = umax * (1 + t) / 2, umax * w / 2
    s = g * u * (u + 2 * z[:, None]) / 2
    lag = [np.exp(-s / 2), (1 - s) * np.exp(-s / 2)]
    for n in range(1, N - 1):
        lag.append(((2 * n + 1 - s) * lag[n] - n * lag[n - 1]) / (n + 1))
    lag = np.array(lag[:N]).transpose(1, 0, 2)
    return -g * (lag * w[:, None, :]) @ lag.transpose(0, 2, 1)

def landau_H(g, N, Z):
    t, w = leggauss(130)
    z, w = Z * (1 + t) / 2, w * Z / 2
    C = np.eye(M + 1, M, -1) - np.eye(M + 1, M)
    f, df = legvander(t, M) @ C, legvander(t, M - 1) @ legder(C) * 2 / Z
    tz, U = eigh(0.5 * df.T @ (w[:, None] * df), f.T @ (w[:, None] * f))
    f = f @ U
    V = landau_V(z, N, g) * w[:, None, None]
    H = np.vstack([np.hstack(list(f.T @ (V[:, n, :].T[:, :, None] * f))) for n in range(N)])
    return (H + H.T) / 2 + np.diag((g * (np.arange(N)[:, None] + 0.5) + tz).ravel())

# Gaussian matrix elements against quadrature in (r, cos theta): prolate, oblate, nearly spherical
t, w = leggauss(140); mu, wm = leggauss(80)
r = (4 * (1 + t))[:, None]; W = 2 * pi * (4 * w)[:, None] * wm * r * r
rho2, z2 = r * r * (1 - mu ** 2), r * r * mu ** 2
al, be = np.array([0.7, 6.0, 0.4, 1.0]), np.array([0.5, 0.45, 3.0, 1.05])
exact = gauss_matrices(al, be, 3.0)
for i in range(4):
    for j in range(4):
        G = W * np.exp(-(al[i] + al[j]) * rho2 - (be[i] + be[j]) * z2)
        lap = 4 * al[j] ** 2 * rho2 - 4 * al[j] + 4 * be[j] ** 2 * z2 - 2 * be[j]
        for A, op in zip(exact, [1.0, -lap / 2, -1 / r, 9 / 8 * rho2]):
            assert abs(A[i, j] - np.sum(G * op)) < 1e-10
# angular matrix, Landau eigenvalues, channel potentials
Y = np.array([np.sqrt(l + 0.5) * eval_legendre(l, mu) for l in range(0, 13, 2)])
assert np.abs((Y * wm * (1 - mu ** 2)) @ Y.T - sin2_matrix(12)).max() < 1e-12
x = sp.symbols('x', positive=True)
for n in (0, 3):
    f = sp.exp(-3 * x ** 2 / 4) * sp.laguerre(n, 3 * x ** 2 / 2)
    res = -(f.diff(x, 2) + f.diff(x) / x) / 2 + 9 * x ** 2 / 8 * f - 3 * (n + sp.Rational(1, 2)) * f
    assert all(abs(float(res.subs(x, p))) < 1e-12 for p in (0.3, 1.1, 1.9))
zs = np.array([1e-3, 0.3, 5.0]); Vt = landau_V(zs, 32, 10.0)
assert np.abs(Vt[:, 0, 0] + np.sqrt(5 * pi) * erfcx(zs * np.sqrt(5))).max() < 1e-11
direct = quad(lambda s: -np.exp(-s) * eval_laguerre(3, s) * eval_laguerre(5, s) / np.sqrt(s / 5 + 0.09),
              0, 90, limit=400, epsabs=1e-12, epsrel=1e-12)[0]
assert abs(direct - Vt[1, 3, 5]) < 1e-9
# zero- and weak-field limits (the g^4 term is of order 1e-9 at g = 0.01)
assert abs(lowest(spherical_H(0.0, 4, 25.0)[0])[0] + 0.5) < 1e-10
assert abs(lowest(spherical_H(0.01, 4, 25.0)[0])[0] + 0.5 - 0.01 ** 2 / 4) < 1e-8

print(f"hartree = {EV:.6f} eV, bohr = {A0:.6f} A, B0 = {B0:.5e} T")
print(f"polynomials per channel = {M}; errors: reference Eb (L={LREF}) minus Eb")
target = 1e-5 / EV
L_needed = {}
for g, R, Lmax, show, pair, claim in [(1.0, 15.0, 14, (0, 2, 4, 8, 14), (4, 8), 0.831169),
                                      (10.0, 9.0, 36, (0, 4, 10, 18, 24, 36), (10, 18), 1.747797)]:
    print(f"--- g = {g:g}: B = {g * B0:.4e} T, magnetic length = {A0 / np.sqrt(g):.5f} A")
    print(f"Landau zero point = {g / 2 * EV:.5f} eV, box R = {R * A0:.3f} A")
    Hs, slope0 = spherical_H(g, LREF, R)
    Eref, v = lowest(Hs)
    dens0 = (slope0 @ v[:M]) ** 2 / (4 * pi)
    Eb = g / 2 - Eref
    eS = {L: lowest(Hs[:(L // 2 + 1) * M, :(L // 2 + 1) * M])[0] - Eref for L in range(0, Lmax + 1, 2)}
    for L in show:
        print(f"spherical L={L}: error {eS[L] * EV:.3e} eV")
    assert all(eS[L] > eS[L + 2] - 1e-10 for L in range(0, Lmax, 2))
    assert -1e-10 < eS[Lmax] < 1e-8
    la, lb = pair
    slope = np.log(eS[la] / eS[lb]) / ((lb + 2) ** (2 / 3) - (la + 2) ** (2 / 3))
    slope_est = 3 * (4 * Eb / g) ** (1 / 3)
    print(f"slope vs (L+2)^(2/3), L={la}..{lb}: measured {slope:.3f}, estimate {slope_est:.3f}")
    assert abs(slope / slope_est - 1) < 0.35  # the estimate ignores the power prefactor
    L_needed[g] = min(L for L in eS if eS[L] < target)
    one = lambda p: sum(gauss_matrices(np.exp(p[:1]), np.exp(p[1:]), g)[1:])[0, 0] / \
        gauss_matrices(np.exp(p[:1]), np.exp(p[1:]), g)[0][0, 0]
    opt = minimize(one, [0.0, 0.0], method='Nelder-Mead', options={'xatol': 1e-9, 'fatol': 1e-13})
    a1, b1 = np.exp(opt.x)
    assert a1 > b1 and a1 > g / 4 and opt.fun > Eref
    print(f"one Gaussian: al = {a1 / A0 ** 2:.4f}, be = {b1 / A0 ** 2:.4f} A^-2, Eb = {(g / 2 - opt.fun) * EV:.4f} eV")
    GG = {q: gauss_solve(*lattice(g, q), g) for q in (6.0, 4.0, 3.0, 2.0)}
    eG = {q: GG[q][0] - Eref for q in GG}
    for q in GG:
        print(f"Gaussians q={q:g}: {GG[q][3]} functions, {GG[q][4]} kept, error {eG[q] * EV:.2e} eV")
    assert eG[6.0] > eG[4.0] > eG[3.0] > eG[2.0] > -1e-8 and abs(eG[2.0]) < 1e-7
    assert np.log(eG[6.0] / eG[3.0]) / np.log(GG[3.0][3] / GG[6.0][3]) > 3
    assert abs(GG[2.0][1]) < 1e-6 and abs(GG[2.0][2] / dens0 - 1) < 3e-3
    if g == 10.0:
        eU = gauss_solve(*lattice(g, 3.0, shifted=False), g)[0] - Eref
        print(f"unshifted lattice q=3: error {eU * EV:.2e} eV")
        assert eU > 3 * eG[3.0]
        cut = [gauss_solve(*lattice(g, 2.0, top=2.0 ** J), g)[0] - GG[2.0][0] for J in (13, 15)]
        p_cut = np.log(cut[0] / cut[1]) / np.log(4)
        print(f"tight cut 2^13, 2^15 bohr^-2: {cut[0] * EV:.2e}, {cut[1] * EV:.2e} eV, power {p_cut:.3f}")
        assert abs(p_cut - 1.5) < 0.12
    Hl = landau_H(g, 32, R)
    Ns = (1, 2, 4, 8, 16, 32)
    eL = {N: lowest(Hl[:N * M, :N * M])[0] - Eref for N in Ns}
    ratio = {N: eL[N] * (2 * g * N) ** 1.5 / (pi * dens0) for N in Ns}
    for N in Ns:
        print(f"Landau N={N}: error {eL[N] * EV:.4e} eV, error/cusp law {ratio[N]:.4f}")
    assert all(eL[N] > eL[2 * N] > 0 for N in Ns[:-1])
    extrap = (np.sqrt(2) * ratio[32] - ratio[16]) / (np.sqrt(2) - 1)
    print(f"|psi(0)|^2 = {dens0 / A0 ** 3:.5f} A^-3; ratio extrapolated in 1/K = {extrap:.4f}")
    assert abs(extrap - 1) < 0.08  # terms of order 1/K^2 remain
    print(f"for 1e-5 eV: L = {L_needed[g]}, cusp-law N = {(pi * dens0 / target) ** (2 / 3) / (2 * g):.0f}")
    seq = powers(2.0, 1 / 64, 2.0 ** 20)
    iso = g / (2 * np.sqrt(6)) + np.append(0.0, seq)
    assert abs(gauss_solve(iso, iso, g)[0] - Eref - eS[0]) < 1e-7
    assert abs(gauss_solve(np.full(19, g / 4), seq[:19], g)[0] - Eref - eL[1]) < 1e-7
    print(f"Eb: L=0 {(Eb - eS[0]) * EV:.4f} eV, N=1 {(Eb - eL[1]) * EV:.4f} eV, N=32 {(Eb - eL[32]) * EV:.4f} eV")
    EbG = g / 2 - GG[2.0][0]
    assert abs(EbG - claim) < 5e-7 and abs(Eb - claim) < 5e-7
    print(f"Eb Gaussians  = {EbG * EV:.6f} eV = {EbG:.7f} hartree")
    print(f"Eb spherical  = {Eb * EV:.6f} eV = {Eb:.7f} hartree")
assert L_needed[10.0] > L_needed[1.0]
print("success")
```

Running it gives:

```
hartree = 27.211386 eV, bohr = 0.529177 A, B0 = 2.35052e+05 T
polynomials per channel = 50; errors: reference Eb (L=48) minus Eb
--- g = 1: B = 2.3505e+05 T, magnetic length = 0.52918 A
Landau zero point = 13.60569 eV, box R = 7.938 A
spherical L=0: error 1.994e-01 eV
spherical L=2: error 6.767e-03 eV
spherical L=4: error 3.495e-04 eV
spherical L=8: error 1.872e-06 eV
spherical L=14: error 1.985e-09 eV
slope vs (L+2)^(2/3), L=4..8: measured 3.904, estimate 4.478
one Gaussian: al = 1.6867, be = 1.3327 A^-2, Eb = 20.7332 eV
Gaussians q=6: 46 functions, 46 kept, error 4.15e-02 eV
Gaussians q=4: 95 functions, 95 kept, error 1.82e-03 eV
Gaussians q=3: 116 functions, 116 kept, error 1.56e-04 eV
Gaussians q=2: 316 functions, 277 kept, error 1.44e-08 eV
Landau N=1: error 4.0697e+00 eV, error/cusp law 0.2924
Landau N=2: error 2.2040e+00 eV, error/cusp law 0.4478
Landau N=4: error 1.0463e+00 eV, error/cusp law 0.6013
Landau N=8: error 4.4745e-01 eV, error/cusp law 0.7273
Landau N=16: error 1.7799e-01 eV, error/cusp law 0.8183
Landau N=32: error 6.7637e-02 eV, error/cusp law 0.8795
|psi(0)|^2 = 3.10809 A^-3; ratio extrapolated in 1/K = 1.0273
for 1e-5 eV: L = 8, cusp-law N = 12467
Eb: L=0 22.4178 eV, N=1 18.5475 eV, N=32 22.5496 eV
Eb Gaussians  = 22.617258 eV = 0.8311689 hartree
Eb spherical  = 22.617258 eV = 0.8311689 hartree
--- g = 10: B = 2.3505e+06 T, magnetic length = 0.16734 A
Landau zero point = 136.05693 eV, box R = 4.763 A
spherical L=0: error 1.140e+01 eV
spherical L=4: error 5.239e-01 eV
spherical L=10: error 1.113e-02 eV
spherical L=18: error 1.048e-04 eV
spherical L=24: error 4.061e-06 eV
spherical L=36: error 9.778e-09 eV
slope vs (L+2)^(2/3), L=10..18: measured 2.194, estimate 2.663
one Gaussian: al = 10.0975, be = 3.3510 A^-2, Eb = 45.3243 eV
Gaussians q=6: 40 functions, 40 kept, error 3.64e-02 eV
Gaussians q=4: 77 functions, 77 kept, error 3.79e-03 eV
Gaussians q=3: 96 functions, 96 kept, error 2.04e-04 eV
Gaussians q=2: 248 functions, 219 kept, error 1.57e-08 eV
unshifted lattice q=3: error 5.50e-02 eV
tight cut 2^13, 2^15 bohr^-2: 5.11e-06, 6.40e-07 eV, power 1.499
Landau N=1: error 2.1574e+00 eV, error/cusp law 0.9347
Landau N=2: error 7.9491e-01 eV, error/cusp law 0.9741
Landau N=4: error 2.8142e-01 eV, error/cusp law 0.9755
Landau N=8: error 9.9325e-02 eV, error/cusp law 0.9738
Landau N=16: error 3.5177e-02 eV, error/cusp law 0.9754
Landau N=32: error 1.2485e-02 eV, error/cusp law 0.9792
|psi(0)|^2 = 16.29611 A^-3; ratio extrapolated in 1/K = 0.9883
for 1e-5 eV: L = 24, cusp-law N = 3763
Eb: L=0 36.1593 eV, N=1 45.4026 eV, N=32 47.5475 eV
Eb Gaussians  = 47.559984 eV = 1.7477972 hartree
Eb spherical  = 47.559984 eV = 1.7477972 hartree
success
```
